Franck–Condon shifts and the Huang–Rhys factor

1. Premises and conventions

A point defect in an oxide has two nondegenerate electronic states, a ground state g and an excited state e. When the electron changes state, the surrounding atoms find new rest positions. One coordinate Q describes this motion. Here Q is a length and M is the mass that belongs to it, so the kinetic energy is p²/(2M), with p the momentum conjugate to Q.

Four premises carry the derivation.

(a) Both potential curves are parabolas with the same angular frequency ω:

Eg(Q) = ½Mω²Q²
Ee(Q) = E₀ + ½Mω²(Q − ΔQ)²

The origin of Q is the ground-state minimum, ΔQ > 0 is the distance between the minima, and E₀ > 0 is their difference in energy.

(b) The electronic transition moment does not depend on Q. This is the Condon premise.

(c) The vibration is in thermal equilibrium in the starting state before each optical transition.

(d) Factors in the spectrum that vary with photon energy are divided out. The weight of each line is then the squared overlap of its two vibrational states, and the position of a band means its weighted mean photon energy.

A vertical transition changes the electronic state at fixed Q. Its energy is the gap between the curves at that Q.

2. The gap between the curves

Predict: both curves contain a term in Q². What power of Q survives in their difference?

Expand the upper curve:

Ee(Q) = E₀ + ½Mω²Q² − Mω²ΔQ Q + ½Mω²ΔQ²

Subtract Eg(Q). The quadratic terms cancel because the frequencies are equal, and a straight line remains:

D(Q) = Ee(Q) − Eg(Q) = E₀ + ½Mω²ΔQ² − Mω²ΔQ Q

The constant next to E₀ deserves a name:

ER = ½Mω²ΔQ²

so that D(Q) = E₀ + ER − Mω²ΔQ Q.

3. Two vertical transitions and two relaxations

Predict: absorption starts at the ground-state minimum. Does it cost more or less than E₀?

Put Q = 0 into D(Q):

Eabs = D(0) = E₀ + ER

It costs more, because the atoms still sit where the ground state left them, away from the minimum of the upper curve. They then move to Q = ΔQ and release

Ee(0) − Ee(ΔQ) = ½Mω²ΔQ² = ER

This identifies ER as the relaxation energy in the excited state.

Predict: emission starts at Q = ΔQ. Write its energy before reading on.

Eem = D(ΔQ) = E₀ + ER − Mω²ΔQ²

Since Mω²ΔQ² = 2ER, this becomes

Eem = E₀ − ER

After emission the atoms return to Q = 0 and release Eg(ΔQ) − Eg(0) = ER. The relaxation energy is the same in both states.

The four steps form a closed cycle. The absorbed energy E₀ + ER equals the emitted photon energy E₀ − ER plus two relaxations of ER each, as energy conservation requires.

4. Stokes shift and thermal level

Predict: which combination of Eabs and Eem removes E₀, and which removes ER?

The difference removes E₀ and gives the Stokes shift:

Eabs − Eem = 2ER

The half-sum removes ER:

½(Eabs + Eem) = E₀

The name thermal level for E₀ also needs a reason. Quantum mechanically, the ground-state levels are ħω(n + ½), and the excited-state levels are E₀ + ħω(n + ½), with n = 0, 1, 2, … in both cases. A displacement of the parabola does not change its level spacing. The zero-point energies cancel, so the transition between the two lowest levels has energy E₀.

At temperature T the vibrational partition functions, counted from the common energy zero, obey

Ze = exp(−E₀/(kB T)) Zg

because each excited-state level lies E₀ above its partner. The free-energy difference −kB T ln(Ze/Zg) is therefore E₀ at every T > 0. Thus E₀ is the thermal transition energy, and it is the mean of the two optical energies.

Where did equal frequencies enter? Let the curves have frequencies ωg and ωe instead. The same two substitutions give

Eabs = E₀ + ½Mωe²ΔQ²
Eem = E₀ − ½Mωg²ΔQ²

and the half-sum becomes

½(Eabs + Eem) = E₀ + ¼M(ωe² − ωg²)ΔQ²

The midpoint equals the difference of the minima when ωe = ωg. From here on the frequencies are equal again.

5. Counting the relaxation energy in quanta

Predict: the vibration exchanges energy in steps of ħω. How many steps fit into ER?

Define the Huang–Rhys factor as this ratio:

S = ER/(ħω) = Mω ΔQ²/(2ħ)

Hence ER = S ħω, and the results of sections 3 and 4 read

Eabs = E₀ + S ħω
Eem = E₀ − S ħω
Eabs − Eem = 2S ħω

There is also a geometric reading. The oscillator has the natural length ℓ = √(ħ/(Mω)). With the dimensionless displacement d = ΔQ/ℓ,

S = d²/2

S need not be an integer. The next section shows that it is a mean number of quanta.

6. The spectrum from the lowest vibrational level

Let x = Q/ℓ. The normalised oscillator states are

φₙ(x) = Hₙ(x) exp(−x²/2) / √(2ⁿ n! √π)

where Hₙ is the Hermite polynomial with leading term (2x)ⁿ. Absorption from the lowest ground-state level into level n of the displaced oscillator has the overlap

Iₙ = ∫ φₙ(x − d) φ₀(x) dx

with x running from −∞ to ∞.

Predict: which shift of variable makes the Hermite polynomial simple?

Use y = x − d. The product of the two Gaussians is

exp(−y²/2) exp(−(y + d)²/2) = exp(−y²) exp(−yd − d²/2)

Now use the generating function

exp(2yt − t²) = Σₖ Hₖ(y) tᵏ/k!

Setting t = −d/2 turns its left side into exp(−yd − d²/4). Therefore

exp(−yd − d²/2) = exp(−d²/4) Σₖ Hₖ(y) (−d/2)ᵏ/k!

The Hermite polynomials are orthogonal with weight exp(−y²), and the integral of Hₙ² exp(−y²) is 2ⁿ n! √π. So the term k = n survives:

Iₙ = [1/√(2ⁿ n! π)] · exp(−d²/4) · [(−d/2)ⁿ/n!] · 2ⁿ n! √π

The factors of √π and n! cancel, and 2ⁿ(−d/2)ⁿ = (−d)ⁿ. This leaves

Iₙ = exp(−d²/4) (−d)ⁿ/√(2ⁿ n!)

Square it and insert d² = 2S:

Pₙ = Iₙ² = exp(−S) Sⁿ/n!

This is a Poisson distribution.

Predict: what is the mean number of quanta created?

The term n = 0 contributes nothing to the mean. In the others n cancels one factor of n!:

⟨n⟩ = exp(−S) Σₙ n Sⁿ/n! = S exp(−S) Σₙ Sⁿ⁻¹/(n − 1)! = S

with the last sum starting at n = 1. The absorbed photon has energy E₀ + nħω, so its mean is E₀ + S ħω. This agrees with the vertical transition.

For emission from the lowest excited-state level into ground-state level n, the overlap is the integral of φₙ(x) φ₀(x − d). Substitute x = d − u and use φₙ(−z) = (−1)ⁿ φₙ(z). The integral becomes (−1)ⁿ Iₙ, so its square is again Pₙ. The photon now has energy E₀ − nħω, and the mean is E₀ − S ħω.

One condition belongs to this emission mean. Terms with nħω ≥ E₀ describe no emitted photon, yet the sum contains them. The formula is used where their total weight can be dropped, which the illustration below checks.

The spread follows in the same way. Cancelling two factors of n! gives ⟨n(n − 1)⟩ = S². Therefore

⟨n²⟩ − ⟨n⟩² = S² + S − S² = S

and the standard deviation of either band, starting from the lowest level, is

σ = √S ħω

The strongest line follows from the ratio of neighbours:

Pₙ/Pₙ₋₁ = S/n

The weights rise while n < S and fall once n > S. For non-integer S the strongest line has n equal to the integer part of S, so it lies less than one quantum from the mean.

7. Does heating move the mean?

Predict: start from a higher vibrational level m. Does the mean absorption energy change?

Let Hg and He be the vibrational Hamiltonians of the two states, |m⟩ an eigenstate of Hg, and |n′⟩ an eigenstate of He. Each transition m → n′ has weight |⟨n′|m⟩|² and photon energy equal to the difference of the eigenvalues. The states |n′⟩ form a complete set, so the weighted sum is

Σₙ |⟨n′|m⟩|² (energy of n′ − energy of m) = ⟨m|He − Hg|m⟩

The kinetic energies cancel, and He − Hg = D(Q). Hence the weighted sum is

E₀ + ER − Mω²ΔQ ⟨m|Q|m⟩

The probability density of |m⟩ is even about Q = 0, so ⟨m|Q|m⟩ = 0. The sum is E₀ + ER for every m, and therefore for every thermal mixture of levels. It is the mean energy of the absorbed photon under the condition that terms without an absorbed photon, those with E₀ + (n′ − m)ħω ≤ 0, can be dropped.

For emission the starting state |m′⟩ is an eigenstate of He, with a density even about Q = ΔQ. Then ⟨m′|Q|m′⟩ = ΔQ, and the same sum gives

E₀ + ER − Mω²ΔQ² = E₀ − ER

again under the condition that terms without an emitted photon can be dropped. Within the premises and these two conditions, heating does not move either mean. The vertical energies of section 3, found for atoms at rest, are the band positions of the quantum treatment.

8. Numerical illustration: a model oxygen vacancy in HfO₂

Take a model oxygen vacancy in an HfO₂ gate oxide. All four of its parameters are assumed: a mean emission energy of 2.7 eV, a vibrational quantum ħω of 40 meV, a modal mass M of 50 amu, and a displacement ΔQ of 0.3 Å. The results belong to this model. Emission is taken to start from the lowest vibrational level.

Predict: Eem is known and E₀ is wanted. Must ER be added or subtracted?

First find the displacement in natural units. The angular frequency is ω = 6.08 × 10¹³ s⁻¹, and the natural length is ℓ = 0.0457 Å. Hence d = ΔQ/ℓ = 6.562, and

S = d²/2 = 21.53

The relaxation energy is

ER = S ħω = 0.861 eV

Emission lies below the thermal energy by ER, so ER must be added:

E₀ = Eem + ER = 3.561 eV

A second addition gives the absorption energy:

Eabs = E₀ + ER = 4.422 eV

The Stokes shift is 2S ħω = 1.722 eV.

The emission band has a standard deviation √S ħω of 186 meV. Its strongest line creates 21 quanta in the ground state. The line at E₀, which creates none, carries the fraction exp(−S) = 4.46 × 10⁻¹⁰ of the total weight.

The condition of section 6 remains to be checked. Here nħω exceeds E₀ from n = 90 onward, and the weights from there on sum to less than one part in 10¹². Dropping them leaves the model's mean emission at 2.7 eV to the figures shown, with the thermal energy midway between emission and absorption.